# Meyer-Neldel Compensation from Shared Vibrational Energy

## 1. A case that can be counted by hand

Assume that an atom hops whenever the vibrations around it hold enough energy. Let each vibrational mode have quantum \(\omega\), and let the hop need \(n\) quanta. Suppose that a higher barrier involves more modes, with \(n\) modes taking part when \(n\) quanta are needed. The number of ways of placing the quanta in the modes is

\[
1,\;3,\;10,\;35\qquad\text{for } n=1,2,3,4 .
\]

For two quanta in two modes, for instance, the arrangements are \((2,0)\), \((1,1)\) and \((0,2)\).

Each arrangement has probability \((1-x)^nx^n\), with \(x=e^{-\omega/T}\), which is close to \(x^n\) when the temperature is low enough that \(nx\ll1\). If the hop is tried \(\nu\) times per unit time and every arrangement serves equally well, then

\[
k\approx \nu\,\Omega\,x^n,\qquad \Omega=\binom{2n-1}{n}.
\]

The activation energy is \(n\omega\) and the prefactor is \(\nu\Omega\). One more quantum multiplies the prefactor by

\[
\frac{\binom{2n+1}{n+1}}{\binom{2n-1}{n}}
=\frac{(2n+1)(2n)}{(n+1)n}=\frac{2(2n+1)}{n+1}\;\longrightarrow\;4 .
\]

A higher barrier therefore has a larger prefactor. For large \(n\) the Arrhenius lines, extended to high temperature, meet near \(4x=1\), that is at \(T=\omega/\ln4\). This is Meyer-Neldel compensation, and the meeting point is the isokinetic temperature.

The example also shows a limit of the idea. The lines were found for \(nx\ll1\), but they meet at \(x=1/4\). Whether the rates themselves meet there is a separate question, answered in part 6.

## 2. Definitions and the conditional law

The algebra uses atomic units, with temperature measured as an energy, so \(k_B=1\) and \(\beta=1/T\). The Arrhenius parameters are those of the tangent to \(\ln k\) against \(\beta\) at the measuring temperature:

\[
E_a=-\frac{d\ln k}{d\beta},\qquad \ln A=\ln k+\beta E_a .
\]

The activation entropy is defined as \(\ln(A/\nu)\), with the same \(\nu\) for the whole family of barriers. Suppose it is linear in the activation energy,

\[
\ln\frac A\nu=\alpha+\frac{E_a}{T_{\rm iso}},
\]

with \(\alpha\) and \(T_{\rm iso}\) common to the family. The tangent line of each member, continued to another inverse temperature \(\beta'\), is then

\[
\ln\frac{k_{\rm line}(\beta')}{\nu}=\ln\frac A\nu-\beta'E_a
=\alpha+E_a\left(\frac1{T_{\rm iso}}-\beta'\right).
\]

At \(\beta'=1/T_{\rm iso}\) the bracket vanishes and all lines have the value \(\alpha\). This much is algebra. The physical question is when shared vibrational energy makes the entropy linear, and with what slope.

## 3. The model and its exact rate

The assumptions are these.

- \(N\) harmonic modes of equal quantum \(\omega\) take part in the hop. Zero-point energy is a constant and is left out.
- The modes return to thermal equilibrium between tries, which occur at rate \(\nu\).
- A try succeeds if the modes together hold at least \(n\) quanta, however these are shared. The threshold energy is \(E_0=n\omega\).
- Start and end sites are equivalent, so forward and backward rates are equal.

The third assumption is the strong one: it supplies the many pathways. Part 7 shows what happens without it.

To count the arrangements of \(j\) quanta in \(N\) modes, write the quanta as \(j\) dots in a row and separate the modes by \(N-1\) bars. Choosing which of the \(j+N-1\) symbols are dots gives

\[
\Omega(j)=\binom{j+N-1}{j}.
\]

One mode holds \(m\) quanta with probability \((1-x)x^m\). Each arrangement of \(j\) quanta therefore has probability \((1-x)^Nx^j\), and

\[
\frac k\nu=(1-x)^N\sum_{j\ge n}\Omega(j)\,x^j,\qquad x=e^{-\beta\omega}. \tag{1}
\]

The mean occupation of a mode is \(\bar n=x/(1-x)\). Since \(dx/d\beta=-\omega x\), differentiation of the logarithm of (1) gives

\[
E_a=\omega\langle j\rangle_{j\ge n}-N\omega\bar n . \tag{2}
\]

The first term comes from the sum. The second comes from \(-\,d[N\ln(1-x)]/d\beta=-N\omega x/(1-x)\). The activation energy is thus the mean energy of the states that can hop minus the mean energy of all states. It is not the threshold \(E_0\).

## 4. The entropy for large \(n\)

Keep \(u=n/N\), the number of quanta per participating mode, fixed along the family. First rewrite the count as

\[
\Omega(n)=\frac{N}{N+n}\,\frac{(N+n)!}{N!\,n!}
\]

and use \(\ln m!=m\ln m-m+\tfrac12\ln(2\pi m)+O(1/m)\). The linear terms \(-m\) cancel. With \(N+n=N(1+u)\) and \(n=Nu\), the terms containing \(\ln N\) cancel too, and the leading part is \(N S_1(u)\), where

\[
S_1(y)=(1+y)\ln(1+y)-y\ln y .
\]

The square roots and the factor in front combine to

\[
\frac12\ln\frac{N+n}{2\pi Nn}+\ln\frac N{N+n}
=\frac12\ln\frac{N}{2\pi n(N+n)}=-\frac12\ln[2\pi n(1+u)] .
\]

Hence

\[
\ln\Omega(n)=N S_1(u)-\tfrac12\ln[2\pi n(1+u)]+O(1/n). \tag{3}
\]

Next comes the sum in (1). The ratio of successive terms is \(x(j+N)/(j+1)\), which near \(j=n\) tends to

\[
r=x\left(1+\frac1u\right)=\frac{\bar n(1+u)}{u(1+\bar n)} .
\]

Here \(x=\bar n/(1+\bar n)\) was used. Cross-multiplication shows that \(r<1\) is the same condition as \(\bar n<u\): the typical thermal energy must lie below the threshold. The sum is then nearly geometric. It equals its first term times \(1/(1-r)\), and the mean excess of \(j\) over \(n\) is \(r/(1-r)\). Equation (2) becomes

\[
E_a=n\omega\left(1-\frac{\bar n}{u}\right)+\frac{\omega r}{1-r}+O(1/n). \tag{4}
\]

For the prefactor, add \(\beta E_a\) to \(\ln(k/\nu)\). The term \(-n\beta\omega\) from \(x^n\) cancels against \(+n\beta\omega\). What remains of the thermal factors is \(N[\ln(1-x)-\beta\omega\bar n]\). Because \(1-x=1/(1+\bar n)\) and \(\beta\omega=\ln[(1+\bar n)/\bar n]\),

\[
-\ln(1-x)+\beta\omega\bar n=\ln(1+\bar n)+\bar n\ln\frac{1+\bar n}{\bar n}=S_1(\bar n),
\]

which is the thermal entropy of one mode. With \(N=n/u\),

\[
\begin{aligned}
\ln\frac A\nu={}&\frac nu\,[S_1(u)-S_1(\bar n)]-\tfrac12\ln[2\pi n(1+u)]\\
&-\ln(1-r)+\frac{\beta\omega r}{1-r}+O(1/n).
\end{aligned} \tag{5}
\]

The activation entropy is, to leading order, the entropy of the modes at the threshold energy minus their entropy in equilibrium.

## 5. The isokinetic temperature

The leading terms of (4) and (5) are both proportional to \(n\). Eliminating \(n\) gives the slope of \(\ln A\) against \(E_a\):

\[
\boxed{\;\frac1{T_{\rm iso}}=\frac{S_1(u)-S_1(\bar n)}{\omega\,(u-\bar n)}\;} \tag{6}
\]

The terms containing \(r\) are common to the family and affect only the intercept. The term \(-\tfrac12\ln n\) is not common, and it bends the compensation line slightly. Linearity is therefore a large-\(n\) law within this model.

Multiplied by \(\omega\), the right side of (6) is the slope of a chord on the curve \(S_1(y)\), the entropy of one mode against its mean number of quanta, drawn from the thermal point to the threshold point. The curve has

\[
S_1'(y)=\ln\frac{1+y}{y},\qquad S_1''(y)=-\frac1{y(1+y)}<0 .
\]

Its tangent at the thermal point has slope \(S_1'(\bar n)=\omega/T\). At the threshold point the slope is \(\omega/T^*\), where \(T^*\) is the temperature at which the mean occupation equals \(u\). The chord of a concave curve has a slope between those of its end tangents, so

\[
T<T_{\rm iso}<T^*,\qquad T^*=\frac{\omega}{\ln(1+1/u)} . \tag{7}
\]

Two limits follow.

- **Cold limit.** As \(T\to0\), \(\bar n\) and \(S_1(\bar n)\) vanish and \(T_{\rm iso}\to\omega u/S_1(u)\). For \(u=1\), \(S_1(1)=2\ln2\), which returns the value \(\omega/\ln4\) of part 1.
- **Hot limit.** As \(T\to T^*\) from below, the chord shrinks to a tangent and \(T_{\rm iso}\to T^*\). Here \(r\to1\), and the geometric sum needs \(n(1-r)^2\gg1\), so ever larger \(n\) is required.

Between these limits \(T_{\rm iso}\) rises with the measuring temperature, because the chord of a concave curve becomes flatter as its lower end moves up. The isokinetic temperature is common to the family at one measuring temperature; it is not a constant of the material.

The inequality \(T<T_{\rm iso}\) helps to separate this mechanism from an artefact. Suppose all members had the same rate at the mean inverse temperature \(\bar\beta\) of an experiment, and their fitted slopes differed through errors alone. Then \(\ln A=\ln k+\bar\beta E_a\) would be a straight line too, with an apparent isokinetic temperature \(1/\bar\beta\), in the middle of the measured range.

## 6. The rates do not meet where the lines do

Insert (3) into (1) and collect the terms proportional to \(N\):

\[
\ln\frac k\nu=-N I-\tfrac12\ln[2\pi n(1+u)]-\ln(1-r)+O(1/n),
\]

\[
I=u\beta\omega+\ln(1+\bar n)-S_1(u)
=u\ln\frac u{\bar n}-(1+u)\ln\frac{1+u}{1+\bar n}.
\]

At \(u=\bar n\), \(I=0\). Its derivative with respect to \(u\) is \(\ln\{u(1+\bar n)/[\bar n(1+u)]\}\), which is positive for \(u>\bar n\). So \(I>0\) whenever \(T<T^*\), and by (7) this includes \(T=T_{\rm iso}\). At the isokinetic temperature the true rates still fall exponentially with \(n\).

The reason is curvature. By (4), \(E_a\) decreases as \(\bar n\) grows, so at leading order the curve of \(\ln k\) against \(\beta\) is concave and lies below its tangents. The gap grows with \(n\). In this model the isokinetic point belongs to the extrapolated lines, and for large \(n\) the order of the true rates does not invert there. At any fixed temperature below \(T^*\) the order persists once \(n\) is large enough; for finite \(n\) the rates can cross slightly below \(T^*\). At a fixed temperature above \(T^*\) nearly every try succeeds when \(n\) is large, and the rates approach \(\nu\).

## 7. When compensation changes or disappears

**A fixed set of modes.** If \(N\) stays the same while \(n\) grows, the thermal terms do not change along the family. To leading order for large \(N\) and \(n\), \(dE_a/dn=\omega\), and

\[
\frac{d\ln A}{dn}=\frac{d}{dn}\left[N S_1(n/N)\right]=\ln\left(1+\frac Nn\right),
\qquad T_{\rm iso}^{\rm local}=\frac{\omega}{\ln(1+N/n)} .
\]

This value drifts along the family. The two values for \(N=6\) in the numerical output, 2290 and 6022 K, are taken from this leading-order formula; the exact sum (1) at 600 K gives about 2950 and 7400 K. For few modes the formula is only a rough guide: successive counts have the ratio \((n+N)/(n+1)\), so for \(n\gg N\) the slope is \((N-1)/n\) rather than \(N/n\), and for \(N=1\) it vanishes. The common isokinetic temperature of part 5 came from letting the number of participating modes grow in proportion to the barrier.

**One specified mode.** If all \(n\) quanta must sit in one particular mode, then

\[
\frac k\nu=(1-x)\sum_{m\ge n}x^m=x^n ,
\]

so \(E_a=n\omega\) and \(A=\nu\). The other modes may hold any energy, but they open no pathways, and there is no compensation. Many quanta alone are not enough; the freedom to share them is what counts. A hop that needs its energy in a single reaction coordinate, as in harmonic transition-state theory with unchanged frequencies at the saddle, is this case and not the model of part 3. For \(n=36\), \(N=9\), \(\omega=0.08\) eV and 600 K it gives \(k/\nu=6.4\times10^{-25}\), against \(1.8\times10^{-17}\) from (1).

**Imperfect pathways.** Let each required quantum bring a temperature-independent efficiency \(\eta\), so that \(k\) is multiplied by \(\eta^n\). Then \(E_a\) is unchanged and \(\ln A\) gains \(n\ln\eta\). The part of \(\ln A\) linear in \(n\) vanishes at

\[
\eta_c=\exp\left\{-\frac{S_1(u)-S_1(\bar n)}u\right\}. \tag{8}
\]

Below \(\eta_c\) higher barriers have smaller prefactors. For \(\eta<1\) the upper bound in (7) is no longer guaranteed: as \(\eta\) falls towards \(\eta_c\), the slope of \(\ln A\) against \(E_a\) tends to zero and \(T_{\rm iso}\) rises past \(T^*\).

## 8. Example: hops through an aluminium nitride film

AlN serves as a diffusion barrier, and its stiff lattice supplies the scale of the quantum. The example takes the rough values \(\omega=0.08\) eV for an optical phonon and 0.31 nm for the hop length; the calculation uses \(a=0.311\) nm, whose third figure carries no meaning. The choices \(u=4\), \(\nu=10^{13}\ \mathrm{s^{-1}}\) and \(T=600\) K are model parameters. The family has \(n=12,16,\dots,36\) and \(N=3,4,\dots,9\), with thresholds from 0.96 to 2.88 eV.

At 600 K, \(k_BT=0.0517\) eV and \(\bar n=0.2704\). The entropies per mode are \(S_1(4)=2.502\) and \(S_1(\bar n)=0.658\), in units of \(k_B\). Equation (6) gives

\[
k_BT_{\rm iso}=\frac{0.08\times(4-0.2704)}{2.5020-0.6576}\ \mathrm{eV}=0.162\ \mathrm{eV},
\]

or about 1880 K. The cold limit is 1484 K and the upper bound \(T^*\) is 4160 K.

For the highest barrier, \(r=0.266\), and (4) gives

\[
E_a=2.88\left(1-\frac{0.2704}{4}\right)+0.08\,\frac{0.266}{0.734}=2.714\ \mathrm{eV}.
\]

The four terms of (5) are \(16.60-3.52+0.31+0.56=13.95\). The exact sum (1) gives 2.713 eV and 13.91. The prefactor is then \(1.1\times10^{19}\ \mathrm{s^{-1}}\), against \(2.8\times10^{14}\ \mathrm{s^{-1}}\) for the lowest barrier.

A straight line through the seven exact pairs \((E_a,\ln A)\) gives 1962 K. Its slope lies 4.3 % below that of (6). The term \(-\tfrac12\ln n\) alone gives slightly more than this: between \(n=12\) and 36 it changes \(\ln A\) by \(-0.55\) over 1.79 eV, or \(-0.31\ \mathrm{eV^{-1}}\), which is 5 % of the slope \(6.18\ \mathrm{eV^{-1}}\). The terms of order \(1/n\) offset the excess. With all \(n\) and \(N\) ten times larger, the difference falls to 0.5 %.

At 1877 K the extrapolated rates of the lowest and highest barriers differ by a factor 1.6, while the true rates differ by 18. This is the separation derived in part 6.

For the film, let hops of length \(a\) go equally in six directions at total rate \(k\). The mean square displacement along one axis grows as \(ka^2t/3=2Dt\), so \(D=a^2k/6\). The mean time \(t(z)\) to reach the exit of a film of thickness \(L\) obeys \(Dt''=-1\), with \(t'(0)=0\) at a reflecting entry and \(t(L)=0\). Its solution is \(t=(L^2-z^2)/2D\), hence \(t(0)=L^2/2D\). With \(k=1.79\times10^{-4}\ \mathrm{s^{-1}}\) and \(L=10\) nm,

\[
D=2.88\times10^{-6}\ \mathrm{nm^2/s},\qquad
t=\frac{100}{2\times2.88\times10^{-6}}\ \mathrm{s}\approx 200\ \text{days}.
\]

A walk on 32 discrete planes gives 205 days. With the same \(E_a\) but the prefactor \(\nu\), the predicted time would be about a million times longer. If energy is shared as assumed here, a crossing time computed from \(E_a\) and a standard attempt rate is much too long. The mean crossing time of one atom is also not the lifetime of the film: a film that fails once a small fraction of the atoms has crossed fails earlier.

## 9. The model beside a real film

The prefactor \(10^{19}\ \mathrm{s^{-1}}\) is a million times the attempt rate put into the model. It follows from assuming that every arrangement of the energy works, and the result is sensitive to that assumption. It corresponds to \(D_0=a^2A/6\approx1.8\times10^{3}\ \mathrm{cm^2/s}\), against \(1.6\times10^{-3}\ \mathrm{cm^2/s}\) for \(A=\nu\), and to an activation entropy of 13.9 \(k_B\), whereas migration entropies in crystals are usually a few \(k_B\). Nothing here shows that diffusion in AlN follows this mechanism; the material supplies only the scales of energy and length. The critical efficiency (8) is 0.63 per quantum. Already at \(\eta=0.9\) the fitted isokinetic temperature rises from 1962 to 2577 K, and the rate over the highest barrier is multiplied by \(0.9^{36}=0.023\), which lengthens the crossing time 44-fold. The choice \(u=4\) also puts 0.32 eV into each mode on average at threshold, where the harmonic approximation is doubtful; that error is not sized here. Nor is full equilibrium between tries assured: at \(\nu=10^{13}\ \mathrm{s^{-1}}\) they are 0.1 ps apart, only about two periods of the mode. Slower equilibration would lower the rate of first hops.

A real AlN film may be polycrystalline, which breaks the assumption of a uniform film. Take boundaries 0.5 nm wide and grains of 20 nm, giving an area fraction of 0.05, and let a boundary hop need four quanta fewer and involve one mode fewer, like the next lower member of the family, so that its threshold is lower by 0.32 eV. For equal concentration gradients and hop lengths, the boundary flux is then 2.7 times the bulk flux. With a threshold lower by 0.64 eV and two modes fewer, the same estimate gives \(0.05\times0.518/(1.79\times10^{-4})\approx145\). Under these assumptions the boundaries carry most of the flux.

Three further simplifications can be sized only in part. Replacing the single quantum by equal shares of 0.06, 0.08 and 0.10 eV changes the fitted \(T_{\rm iso}\) for \(n=12,24,36\) by 2 K, but lowers the rate over the highest barrier by about a third. For a continuous thermal distribution of energies, tunnelling through a parabolic barrier top with a quantum of 0.03 eV raises the rate by 1.4 %. With the discrete levels of the model the result depends on where the barrier top lies between them: if it coincides with level \(n\), only half the tries at that level succeed, and the rate falls by about 37 %. Straight jumps of length \(a\) across the hexagonal axis and \(c/2\) along it, with \(c=0.498\) nm, would give values of \(D\) that differ by a factor of about 1.6 at equal hop rate in each direction. Between neighbouring sites of one wurtzite sublattice the out-of-plane jumps are oblique, and at equal rate per jump the two values are nearly equal. Moving the measuring temperature from 500 to 700 K shifts \(T_{\rm iso}\) from 1781 to 1971 K. The numerical output below lists the whole family.

## Computed values

```
phonon quantum (rough AlN value): 0.080 eV
quanta per mode at threshold u: 4.0
attempt rate: 1.0e+13 1/s
measuring temperature: 600 K
thermal energy kB*T: 0.05170 eV
thermal occupation: 0.2704
entropy per mode S1(u): 2.5020 kB
entropy per mode S1(nbar): 0.6576 kB
tail ratio r: 0.2660
family: n, N, E0 (eV), Ea (eV), ln(A/nu), A (1/s), k (1/s)
 12   3 0.96 0.9210 3.319 2.762e+14 5.077e+06
 16   4 1.28 1.2200 5.046 1.554e+15 8.787e+04
 20   5 1.60 1.5188 6.796 8.942e+15 1.563e+03
 24   6 1.92 1.8175 8.561 5.223e+16 2.828e+01
 28   7 2.24 2.1161 10.337 3.084e+17 5.184e-01
 32   8 2.56 2.4146 12.121 1.836e+18 9.590e-03
 36   9 2.88 2.7132 13.911 1.100e+19 1.787e-04
large-n Ea for last member: 2.7143 eV
large-n ln(A/nu) for last member: 13.954
isokinetic energy, formula: 0.1618 eV
isokinetic temperature, formula: 1877 K
isokinetic temperature, family fit: 1962 K
isokinetic temperature, 10x larger family: 1886 K
formula error in 1/T_iso, family: 4.31 %
formula error in 1/T_iso, 10x family: 0.48 %
isokinetic temperature, 500-700 K line fits: 1955 K
isokinetic temperature, cold limit: 1484 K
upper bound T*: 4160 K
first/last extrapolated rate at T_iso: 1.625
first/last true rate at T_iso: 17.99
fixed N=6, local T_iso at n=12: 2290 K
fixed N=6, local T_iso at n=36: 6022 K
one-mode control, largest |ln(A/nu)|: 7.8e-11
critical efficiency per quantum: 0.6306
T_iso with efficiency 0.9 per quantum: 2577 K
T_iso, n=12,24,36, equal phonons: 1963 K
T_iso, same n, phonons 0.06/0.08/0.10 eV: 1961 K
T_iso formula at 500 K: 1781 K
T_iso formula at 700 K: 1971 K
hop length (rough AlN value): 0.311 nm
film thickness: 10.0 nm
diffusivity, last member: 2.880e-06 nm^2/s
mean film crossing time, last member: 200.9 days
lattice first-passage time: 205.2 days
tunnelling factor, 0.03 eV barrier quantum: 1.0142
squared jump-length anisotropy: 1.560
grain-boundary area fraction: 0.050
boundary/bulk flux, boundary E0 lower by 0.32 eV: 2.68
```
